# An active-set solver for copper hydrolysis with two competing solids: verification in Python

```python
"""
Result under test: for copper hydrolysis with CuO(s) and Cu(OH)2(s), an
active-set search that removes negative solids and adds or exchanges
supersaturated ones reaches the unique Gibbs minimum in at most 3 solves.
At the minimum: amount n >= 0, saturation index SI <= 0, n*SI = 0.

Symbols: lam = (ln[Cu2+], ln[H+]); total = (total Cu, -base dose), mol/L;
A = stoichiometry of dissolved species in Cu2+ and H+;
K_solid = [Cu2+]/[H+]^2 at saturation; D = convex dual function.
All equilibrium constants are rough rounded values near 25 C.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import R

LN10 = np.log(10.0)
SPECIES = ["Cu2+", "H+", "OH-", "CuOH+", "Cu(OH)2aq", "Cu(OH)3-",
           "Cu(OH)4--", "Cu2(OH)2++"]
A = np.array([[1, 0, 0, 1, 1, 1, 1, 2],
              [0, 1, -1, -1, -2, -3, -4, -2]], dtype=float)
LOGK = np.array([0, 0, -14, -8.0, -16, -27, -40, -10], dtype=float)
LNK = LOGK * LN10
SOLIDS = ["CuO", "Cu(OH)2"]
LOGK_SOLID = np.array([7.6, 8.7])
LNK_SOLID = LOGK_SOLID * LN10
CHARGE = 2 * A[0] + A[1]
CU_MASS = 63.55          # g/mol
T_CU = 1.0e-3            # mol/L
TEMP = 298.15            # K


def concentrations(lam, lnk=LNK):
    return np.exp(A.T @ lam + lnk)


def dual(lam, total, lnk=LNK):
    return concentrations(lam, lnk).sum() - total @ lam


def solve_fixed_set(total, lnk_solid=None, lnk=LNK):
    """Minimise D freely, or on the saturation line of one solid."""
    y = np.log(1e-7)
    if lnk_solid is None:
        Z, lam = np.eye(2), np.array([np.log(total[0]), y])
    else:
        Z, lam = np.array([[2.0], [1.0]]), np.array([lnk_solid + 2 * y, y])
    for _ in range(500):
        c = concentrations(lam, lnk)
        grad = Z.T @ (A @ c - total)
        hess = Z.T @ ((A * c) @ A.T) @ Z
        step = -np.linalg.solve(hess, grad)
        size = np.max(np.abs(Z @ step))
        if size < 1e-10:
            return lam + Z @ step
        step *= min(1.0, 3.0 / size)
        value = c.sum() - total @ lam
        slack = 1e-14 * (c.sum() + abs(total @ lam))   # rounding of D
        a = 1.0
        while (dual(lam + a * (Z @ step), total, lnk)
               > value + 1e-4 * a * (grad @ step) + slack):
            a *= 0.5
            assert a > 1e-12, "line search failed"
        lam = lam + a * (Z @ step)
    raise AssertionError("Newton iteration did not converge")


def active_set(total, start=None, allowed=(0, 1), lnk=LNK, lnks=LNK_SOLID):
    """Return lam, active solid, its amount, SI of both, and the path."""
    active, path = start, []
    for _ in range(10):
        lam = solve_fixed_set(total, None if active is None else lnks[active],
                              lnk)
        amount = 0.0
        if active is not None:
            amount = total[0] - A[0] @ concentrations(lam, lnk)
        path.append((active, amount))
        si = (lam[0] - 2 * lam[1] - lnks) / LN10
        if active is not None and amount < 0:
            active = None
            continue
        worst = max(allowed, key=lambda s: si[s])
        if si[worst] <= 1e-9:
            return lam, active, amount, si, path
        active = worst
    raise AssertionError("active-set search did not finish")


def reference(t_cu, base):
    """Independent road: Brent root of electroneutrality, CuO as a cap."""
    def copper(h):
        mono = 1 + 1e-8 / h + 1e-16 / h**2 + 1e-27 / h**3 + 1e-40 / h**4
        dimer = 1e-10 / h**2
        clear = 2 * t_cu / (mono + np.sqrt(mono**2 + 8 * dimer * t_cu))
        free = min(clear, 10**7.6 * h**2)
        return free, mono * free + 2 * dimer * free**2

    def charge(log_h):
        h = 10**log_h
        x = copper(h)[0]
        positive = h + 2 * x + 1e-8 * x / h + 2e-10 * x**2 / h**2 + base
        negative = (1e-14 / h + 1e-27 * x / h**3 + 2e-40 * x / h**4
                    + 2 * t_cu)
        return positive - negative
    log_h = brentq(charge, -15, 1, xtol=1e-14, rtol=1e-14)
    return -log_h, copper(10**log_h)[1]


# ---- random cases, every start, against the independent road ----
rng = np.random.default_rng(4)
max_solves, worst_ph, worst_cu, worst_balance, worst_comp = 0, 0., 0., 0., 0.
n_cases, n_solid = 150, 0
for k in range(n_cases):
    t_cu = 10**rng.uniform(-6, -2)
    base = (t_cu * rng.uniform(-1, 4) if k % 2 else 10**rng.uniform(-2, 0))
    total = np.array([t_cu, -base])
    ph_ref, cu_ref = reference(t_cu, base)
    for start in (None, 0, 1):
        lam, solid, n, si, path = active_set(total, start)
        c = concentrations(lam)
        amounts = np.zeros(2)
        if solid is not None:
            amounts[solid] = n
        balance = A @ c + np.array([1, -2]) * amounts.sum() - total
        worst_balance = max(worst_balance,
                            np.max(np.abs(balance)) / np.max(np.abs(total)))
        assert amounts.min() >= 0 and si.max() <= 1e-9
        worst_comp = max(worst_comp, np.max(np.abs(amounts * si)) / t_cu)
        worst_ph = max(worst_ph, abs(-lam[1] / LN10 - ph_ref))
        worst_cu = max(worst_cu, abs(A[0] @ c / cu_ref - 1))
        max_solves = max(max_solves, len(path))
    n_solid += solid is not None
assert worst_balance < 1e-10 and worst_comp < 1e-9
assert worst_ph < 1e-7 and worst_cu < 1e-6
assert max_solves <= 3 and 0 < n_solid < n_cases

# ---- slope of the constrained minimum, and where the amount vanishes ----
total_mid = np.array([T_CU, -1.0e-3])


def amount_at(log_k):
    lam_k = solve_fixed_set(total_mid, log_k * LN10)
    return T_CU - A[0] @ concentrations(lam_k)


eps = 1e-3
phi = [dual(solve_fixed_set(total_mid, LNK_SOLID[0] + s * eps), total_mid)
       for s in (1, -1)]
slope = (phi[0] - phi[1]) / (2 * eps)
n_mid = amount_at(LOGK_SOLID[0])
assert abs(slope + n_mid) < 1e-5 * n_mid
assert np.all(np.diff([amount_at(v) for v in np.linspace(6, 12, 25)]) < 0)
lam_clear = solve_fixed_set(total_mid)
log_iap_clear = (lam_clear[0] - 2 * lam_clear[1]) / LN10
log_k_zero = brentq(amount_at, 6, 14, xtol=1e-11)
assert abs(log_k_zero - log_iap_clear) < 1e-6

# ---- primal test: feasible composition changes must raise G/RT ----


def gibbs(c, n):
    return np.sum(c * (np.log(c) - 1 - LNK)) + n @ LNK_SOLID


lam, solid, n, si, path = active_set(total_mid)
assert solid == 0
c0, n0 = concentrations(lam), np.array([n, 0.0])
g0, rises = gibbs(c0, n0), []
for k in range(300):
    scale = 0.01 * np.minimum(c0[2:], min(c0[0], c0[1]))
    extent = rng.uniform(-1, 1, 6) * scale
    solid_change = 0.01 * min(c0[0], c0[1]) * np.array(
        [rng.uniform(-1, 1), rng.uniform(0, 1) * (k % 2)])
    c1 = c0.copy()
    c1[2:] += extent
    c1[:2] -= A[:, 2:] @ extent + np.array([1, -2]) * solid_change.sum()
    n1 = n0 + solid_change
    assert c1.min() > 0 and n1.min() >= 0
    rises.append(gibbs(c1, n1) - g0)
assert min(rises) > 0

# ---- onset doses, tested from both sides ----
onsets = []
for s in (0, 1):
    def at_saturation(y, s=s):
        return concentrations(np.array([LNK_SOLID[s] + 2 * y, y]))
    y = brentq(lambda v: A[0] @ at_saturation(v) - T_CU,
               np.log(1e-7), np.log(1e-2), xtol=1e-14)
    dose = -(A[1] @ at_saturation(y))
    onsets.append(dose)
    for shift, expected in ((-1e-6, None), (1e-6, s)):
        found = active_set(np.array([T_CU, -(dose + shift)]), allowed=(s,))[1]
        assert found == expected

# ---- output: inputs and checks ----
print("log10 K of dissolved species (rough inputs):")
print("  " + ", ".join(f"{a} {b:g}" for a, b in zip(SPECIES[2:5], LOGK[2:5])))
print("  " + ", ".join(f"{a} {b:g}" for a, b in zip(SPECIES[5:], LOGK[5:])))
print(f"log10 K_solid: CuO {LOGK_SOLID[0]}, Cu(OH)2 {LOGK_SOLID[1]}")
print(f"total copper {T_CU*1e3:.2f} mmol/L = {T_CU*CU_MASS*1e3:.1f} mg/L")
print(f"random cases {n_cases}, with solid {n_solid}, starts per case 3")
print(f"largest number of inner solves: {max_solves}")
print(f"max pH difference to independent road: {worst_ph:.1e}")
print(f"max relative difference, dissolved Cu: {worst_cu:.1e}")
print(f"max relative balance error: {worst_balance:.1e}")
print(f"max |n*SI|/total Cu: {worst_comp:.1e}")
print(f"dose 1.00: slope of phi {slope*1e3:.6f}, n {n_mid*1e3:.6f} mmol/L")
print(f"dose 1.00: log10 ion product without solid {log_iap_clear:.4f}")
print(f"dose 1.00: log10 K at which n vanishes {log_k_zero:.4f}")
print(f"smallest rise of G/RT in 300 changes: {min(rises):.1e} mol/L")
print(f"onset dose: CuO {onsets[0]*1e3:.4f}, Cu(OH)2 {onsets[1]*1e3:.4f} mmol/L")

# ---- worked example: five base doses, started from hydroxide ----
doses = np.array([-0.20, 0.05, 1.00, 2.00, 2.20]) * 1e-3
results = {}
for base in doses:
    total = np.array([T_CU, -base])
    lam, solid, n, si, path = active_set(total, start=1)
    lam_h, solid_h, n_h, si_h, _ = active_set(total, start=1, allowed=(1,))
    cu = A[0] @ concentrations(lam)
    cu_h = A[0] @ concentrations(lam_h)
    results[round(base * 1e3, 2)] = (lam, solid, n, cu, cu_h, path)
    words = " -> ".join("none" if s is None else f"{SOLIDS[s]} {m*1e3:.4f}"
                        for s, m in path)
    print(f"dose {base*1e3:.2f} mmol/L; path (n in mmol/L): {words}")
    print(f"  pH {-lam[1]/LN10:.3f}, SI CuO {si[0]+0.0:.3f}, "
          f"SI Cu(OH)2 {si[1]:.3f}, Cu left {cu*CU_MASS*1e3:.4g} mg/L")
    print(f"  CuO excluded: pH {-lam_h[1]/LN10:.3f}, n {n_h*1e3:.4f} mmol/L, "
          f"Cu left {cu_h*CU_MASS*1e3:.4g} mg/L")
assert [s for s, _ in results[0.05][5]] == [1, None, 0]
assert [s for s, _ in results[1.0][5]] == [1, 0]
assert [s for s, _ in results[-0.2][5]] == [1, None]

# ---- the two solids compared ----
gap = LNK_SOLID[1] - LNK_SOLID[0]
rank = np.linalg.matrix_rank(np.array([[1, 1], [-2, -2]]))
print(f"rank of the two solid columns: {rank}")
print(f"water activity needed for coexistence: {np.exp(gap):.1f}")
print(f"Gibbs energy, Cu(OH)2 to CuO + water: {-R*TEMP*gap/1e3:.2f} kJ/mol")

# ---- sizes of neglected effects ----


def with_davies(base):
    """Repeat the equilibrium with Davies activity coefficients."""
    ionic = 0.0
    for _ in range(60):
        root = np.sqrt(ionic)
        ln_unit = -0.51 * LN10 * (root / (1 + root) - 0.3 * ionic)
        ln_gamma = CHARGE**2 * ln_unit
        lnk = LNK + A.T @ ln_gamma[:2] - ln_gamma
        lnks = LNK_SOLID - ln_gamma[0] + 2 * ln_gamma[1]
        lam_d = active_set(np.array([T_CU, -base]), lnk=lnk, lnks=lnks)[0]
        c = concentrations(lam_d, lnk)
        new = 0.5 * (CHARGE**2 @ c + 2 * T_CU + base)
        change, ionic = abs(new - ionic), new
    assert change < 1e-12
    return ionic, -(lam_d[1] + ln_unit) / LN10, A[0] @ c


for base in (1.0e-3, 2.0e-3):
    ionic, ph_d, cu_d = with_davies(base)
    print(f"Davies, dose {base*1e3:.2f}: ionic strength {ionic*1e3:.2f} mmol/L,"
          f" pH {ph_d:.3f}, Cu left {cu_d*CU_MASS*1e3:.4g} mg/L")
solutes = concentrations(results[1.0][0]).sum() + 2 * T_CU + 1.0e-3
print(f"water activity deficit, dose 1.00: {solutes/55.5:.1e}")
shift_T = -64e3 / (R * LN10) * (1 / TEMP - 1 / (TEMP + 10))
print(f"log10 K_CuO shift for +10 K (rough -64 kJ/mol): {shift_T:.2f}")
radius = 2 * 0.7 * 13e-6 / (R * TEMP * gap)
print("CuO radius at which it is as soluble as coarse Cu(OH)2")
print(f"  (rough 0.7 J/m2, 13 cm3/mol): {radius*1e9:.1f} nm")
si_malachite = 2 * LOGK_SOLID + np.log10(4e-4) - 13
print("air CO2 (rough 4e-4 atm, log10 K 13), SI of Cu2(OH)2CO3:")
print(f"  beside CuO {si_malachite[0]:.1f}, beside Cu(OH)2 "
      f"{si_malachite[1]:.1f}")
lam_u = active_set(np.array([T_CU, -2.0e-3]),
                   lnks=LNK_SOLID + np.array([0.3 * LN10, 0]))[0]
print("dose 2.00 with log10 K_CuO raised by 0.3: Cu left "
      f"{A[0] @ concentrations(lam_u)*CU_MASS*1e3:.4g} mg/L")
print("done: every assertion held")
```

It prints:

```
log10 K of dissolved species (rough inputs):
  OH- -14, CuOH+ -8, Cu(OH)2aq -16
  Cu(OH)3- -27, Cu(OH)4-- -40, Cu2(OH)2++ -10
log10 K_solid: CuO 7.6, Cu(OH)2 8.7
total copper 1.00 mmol/L = 63.5 mg/L
random cases 150, with solid 126, starts per case 3
largest number of inner solves: 3
max pH difference to independent road: 3.6e-14
max relative difference, dissolved Cu: 1.5e-13
max relative balance error: 3.4e-15
max |n*SI|/total Cu: 9.2e-15
dose 1.00: slope of phi -0.499084, n 0.499084 mmol/L
dose 1.00: log10 ion product without solid 11.3248
dose 1.00: log10 K at which n vanishes 11.3248
smallest rise of G/RT in 300 changes: 5.8e-12 mol/L
onset dose: CuO 0.0049, Cu(OH)2 0.0960 mmol/L
dose -0.20 mmol/L; path (n in mmol/L): Cu(OH)2 -0.1552 -> none
  pH 3.699, SI CuO -3.202, SI Cu(OH)2 -4.302, Cu left 63.55 mg/L
  CuO excluded: pH 3.699, n 0.0000 mmol/L, Cu left 63.55 mg/L
dose 0.05 mmol/L; path (n in mmol/L): Cu(OH)2 -0.0241 -> none -> CuO 0.0226
  pH 5.307, SI CuO 0.000, SI Cu(OH)2 -1.100, Cu left 62.11 mg/L
  CuO excluded: pH 5.709, n 0.0000 mmol/L, Cu left 63.55 mg/L
dose 1.00 mmol/L; path (n in mmol/L): Cu(OH)2 0.4743 -> CuO 0.4991
  pH 5.452, SI CuO 0.000, SI Cu(OH)2 -1.100, Cu left 31.83 mg/L
  CuO excluded: pH 6.012, n 0.4743 mmol/L, Cu left 33.41 mg/L
dose 2.00 mmol/L; path (n in mmol/L): Cu(OH)2 0.9996 -> CuO 0.9999
  pH 7.349, SI CuO 0.000, SI Cu(OH)2 -1.100, Cu left 0.006507 mg/L
  CuO excluded: pH 7.711, n 0.9996 mmol/L, Cu left 0.02262 mg/L
dose 2.20 mmol/L; path (n in mmol/L): Cu(OH)2 0.9999 -> CuO 1.0000
  pH 10.301, SI CuO 0.000, SI Cu(OH)2 -1.100, Cu left 0.000305 mg/L
  CuO excluded: pH 10.301, n 0.9999 mmol/L, Cu left 0.003839 mg/L
rank of the two solid columns: 1
water activity needed for coexistence: 12.6
Gibbs energy, Cu(OH)2 to CuO + water: -6.28 kJ/mol
Davies, dose 1.00: ionic strength 2.50 mmol/L, pH 5.500, Cu left 31.84 mg/L
Davies, dose 2.00: ionic strength 2.00 mmol/L, pH 7.366, Cu left 0.007164 mg/L
water activity deficit, dose 1.00: 6.3e-05
log10 K_CuO shift for +10 K (rough -64 kJ/mol): -0.36
CuO radius at which it is as soluble as coarse Cu(OH)2
  (rough 0.7 J/m2, 13 cm3/mol): 2.9 nm
air CO2 (rough 4e-4 atm, log10 K 13), SI of Cu2(OH)2CO3:
  beside CuO -1.2, beside Cu(OH)2 1.0
dose 2.00 with log10 K_CuO raised by 0.3: Cu left 0.009082 mg/L
done: every assertion held
```
